**Sublattice parity and the gap of commensurate twisted bilayers**

For layers turned about an A1–A2 axis, even cells have the gap 2V|sin(α/2)|, while odd cells keep two touching bands. Here V is the interlayer coupling of the Dirac states, α the relative angle of the two Dirac terms after coupling phases are removed, and Δ the energy of A minus B states in the odd cell. The program asserts the coincidence and valley rules on six cell sizes, and compares first-order theory with 28-site bands at weakened interlayer coupling. At full coupling it compares the even gap formula and the odd band formula, with parameters projected from the full Hamiltonian, against the 28-site bands. It also asserts that a slide of layer 2 turns the even cell into the odd one. For rough graphene parameters the even gap is 1.57 meV, and the odd bands touch at neutrality with a splitting exponent close to 2 (1.98 along the one direction computed). The output also shows that first-order coupling, 0.185 meV, is far below the full values of 2.86 meV (even) and 3.13 meV (odd).

## Check in Python

```python
# RESULT UNDER TEST: commensurate twisted honeycomb bilayers, turned about an
# axis through an atom A1 over an atom A2, fall in two classes.
#  even: B1 meets B2 too; E^2 = V^2+x^2 +- 2 V x cos(alpha/2), x = v*k,
#        with gap 2 V |sin(alpha/2)|;
#  odd:  B atoms face hexagon centres; E = m +- sqrt(m^2+x^2), m=(Delta+-V)/2,
#        so that two bands touch quadratically, as in Bernal stacking.
# V: interlayer coupling of Dirac states; alpha: relative angle of the two Dirac
# terms once coupling phases are removed; Delta: energy of A minus B states (odd).
# Plane vectors are complex numbers; lengths in nm, energies in eV.
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar
from scipy.special import j0

OMEGA = np.exp(2j * np.pi / 3)
A = 0.246                      # lattice constant
BOND = A / np.sqrt(3)
SPACING = 0.335                # interlayer distance
DECAY = 0.0453                 # decay length of hopping
T_PI, T_SIGMA = 2.7, 0.48      # in-plane and vertical hopping strengths
CUT = 1.6                      # in-plane cutoff of interlayer hopping
TAU = 1j * BOND                # vector from A to B
K = 4 * np.pi / (3 * A)        # Dirac momentum of layer 1, along x
V_DIRAC = np.sqrt(3) * A * T_PI / 2
P = 3 + OMEGA                  # Eisenstein integer of norm 7
TURN_EVEN = P / np.conj(P)
TURN_ODD = TURN_EVEN * np.exp(-1j * np.pi / 3)


def dot(k, r):
    return np.real(np.conj(k) * r)


def fractions(z, p):
    """Coordinates of z in the supercell basis p*A, p*OMEGA*A."""
    f = z / (p * A)
    second = f.imag / (np.sqrt(3) / 2)
    return f.real + second / 2, second


def cell_sites(p, turn, offset):
    n, m = np.meshgrid(np.arange(-20, 21), np.arange(-20, 21))
    z = (turn * (A * (n + m * OMEGA) + offset)).ravel()
    u, w = fractions(z, p)
    keep = (np.floor(u + 1e-6) == 0) & (np.floor(w + 1e-6) == 0)
    return z[keep]


def coincidences(first, second, p):
    u, w = fractions(first[:, None] - second[None, :], p)
    return int(np.sum((abs(u - np.round(u)) < 1e-6)
                      & (abs(w - np.round(w)) < 1e-6)))


def interlayer_hop(rho, spacing):
    r = np.sqrt(rho**2 + spacing**2)
    c2 = (spacing / r)**2
    return (T_SIGMA * np.exp((SPACING - r) / DECAY) * c2
            - T_PI * np.exp((BOND - r) / DECAY) * (1 - c2))


def build(turn, valley, slide=0, spacing=SPACING, cut=CUT):
    """28-site cell; valley=+1 (-1) if K1 is equivalent to K2 (to -K2)."""
    groups = [cell_sites(P, 1, 0), cell_sites(P, 1, TAU),
              cell_sites(P, turn, 0) + slide, cell_sites(P, turn, TAU) + slide]
    assert all(len(g) == 7 for g in groups)
    r = np.concatenate(groups)
    kind = np.repeat(np.arange(4), 7)
    layer = kind // 2
    i, j = np.meshgrid(np.arange(-5, 6), np.arange(-5, 6))
    shifts = (P * A * (i + j * OMEGA)).ravel()
    d = r[None, :, None] + shifts - r[:, None, None]
    same = (layer[:, None] == layer[None, :])[:, :, None]
    rho = abs(d)
    intra = np.where(same & (abs(rho - BOND) < 1e-4), -T_PI, 0.0)
    inter = np.where(~same & (rho < cut), interlayer_hop(rho, spacing), 0.0)
    chi = np.zeros((28, 4), complex)     # Dirac Bloch states A1, B1, A2, B2
    for s in range(4):
        target = K if s < 2 else valley * K * turn
        phase = np.exp(1j * dot(target - K, r))
        chi[:, s] = np.where(kind == s, phase, 0) / np.sqrt(7)
    return dict(d=d, intra=intra, inter=inter, chi=chi, side=0.5 - layer)


def ham(model, k, scale=1.0):
    hop = model["intra"] + scale * model["inter"]
    return (hop * np.exp(1j * dot(k, model["d"]))).sum(axis=2)


def four_bands(model, p, scale=1.0, bias=0.0):
    h = ham(model, K + p, scale) + np.diag(bias * model["side"])
    return np.linalg.eigvalsh(h)[12:16]


def bare_coupling(model):
    h = (model["inter"] * np.exp(1j * dot(K, model["d"]))).sum(axis=2)
    return model["chi"][:, :2].conj().T @ h @ model["chi"][:, 2:]


def projected(model):
    """Energy and x-velocity matrices in the four exact Dirac states."""
    h = ham(model, K)
    u = np.linalg.eigh(h)[1][:, 12:16]
    left, _, right = np.linalg.svd(u.conj().T @ model["chi"])
    basis = u @ (left @ right)
    hop = (model["intra"] + model["inter"]) * 1j * model["d"].real
    dh = (hop * np.exp(1j * dot(K, model["d"]))).sum(axis=2)
    return basis.conj().T @ h @ basis, basis.conj().T @ dh @ basis


def smallest_gap(model, coupling, velocity, angle=0.7, bias=0.0):
    unit = coupling / velocity

    def gap(x):
        e = four_bands(model, x * unit * np.exp(1j * angle), bias=bias)
        return e[2] - e[1]
    best = minimize_scalar(gap, bounds=(0, 3), method="bounded",
                           options={"xatol": 1e-5})
    return best.fun, best.x * unit


def even_formula(x, v, alpha):
    c = 2 * v * x * np.cos(alpha / 2)
    hi, lo = np.sqrt(v*v + x*x + abs(c)), np.sqrt(v*v + x*x - abs(c))
    return np.array([-hi, -lo, lo, hi])


def odd_formula(x, v, delta=0.0):
    out = []
    for s in (1, -1):
        m = (delta + s * v) / 2
        out += [m + np.sqrt(m*m + x*x), m - np.sqrt(m*m + x*x)]
    return np.sort(out)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


# --- Geometry: parity, coincidences and valley matching on six cell sizes
integers = [3 + OMEGA, 4 + OMEGA, 5 + 2*OMEGA, 6 + OMEGA, 7 + 3*OMEGA,
            (3 + OMEGA)**2]
for p in integers:
    for parity in (1, -1):
        turn = p / np.conj(p) * (1 if parity == 1 else np.exp(-1j*np.pi/3))
        b1, b2 = cell_sites(p, 1, TAU), cell_sites(p, turn, TAU)
        centre1 = cell_sites(p, 1, -TAU)
        assert len(b1) == len(b2) == round(abs(p)**2)
        assert coincidences(b1, b2, p) == (1 if parity == 1 else 0)
        assert coincidences(centre1, b2, p) == (0 if parity == 1 else 1)
        for sign in (1, -1):
            ph = [np.exp(1j * dot(K - sign*K*turn, p*A*s)) for s in (1, OMEGA)]
            assert np.allclose(ph, 1, atol=1e-8) == (sign == parity)

# --- Four-state even model: direct diagonalization against the formula
for alpha in (0.0, 0.7, 1.9, 2.8):
    lows = []
    for x in np.linspace(0, 2, 401):
        h1 = np.array([[0, x], [x, 0]])
        h2 = np.array([[0, x*np.exp(1j*alpha)], [x*np.exp(-1j*alpha), 0]])
        e = np.linalg.eigvalsh(np.block([[h1, np.eye(2)], [np.eye(2), h2]]))
        assert np.allclose(e, even_formula(x, 1, alpha), atol=1e-7)
        lows.append(e[2] - e[1])
    assert abs(min(lows) - 2*abs(np.sin(alpha/2))) < 6e-3  # grid spacing 0.005

# --- First-order coupling: lattice sum against a Fourier integral
even, odd = build(TURN_EVEN, 1), build(TURN_ODD, -1)
t_even, t_odd = bare_coupling(even), bare_coupling(odd)
v_bare = abs(t_even[0, 0])
assert abs(abs(t_even[1, 1]) - v_bare) < 1e-5 * v_bare
assert max(abs(t_even[0, 1]), abs(t_even[1, 0])) < 1e-5 * v_bare
assert max(abs(t_odd[0, 1]), abs(t_odd[1, 0]), abs(t_odd[1, 1])) < 1e-5*v_bare
nodes, weights = np.polynomial.legendre.leggauss(500)
rho = CUT * (nodes + 1) / 2


def fourier_hop(q):
    f = rho * j0(q * rho) * interlayer_hop(rho, SPACING)
    return 2*np.pi * np.sum(weights * f) * CUT/2 / (np.sqrt(3)/2 * A**2)


t_q = fourier_hop(np.sqrt(7) * K)
assert abs(3*abs(t_q) - v_bare) < 1e-3 * v_bare
assert abs(abs(t_odd[0, 0]) - v_bare) < 1e-3 * v_bare
phi = np.angle(t_even[1, 1] / t_even[0, 0])
alpha_bare = np.angle(TURN_EVEN * np.exp(-1j * phi))
assert abs(np.cos(alpha_bare) + 13/14) < 1e-3

# --- Weak coupling: full 28-site bands against first-order theory
weak = 1e-3
for x in (0.3, 1.0, 2.0):
    v = weak * v_bare
    k = x * v / V_DIRAC * np.exp(0.7j)
    e = four_bands(even, k, weak)
    assert np.allclose(e - e.mean(), even_formula(x*v, v, alpha_bare),
                       rtol=0, atol=2e-3*v)
    e = four_bands(odd, k, weak)
    assert np.allclose(e - e.mean(), odd_formula(x*v, v), rtol=0, atol=2e-3*v)

# --- Full coupling, even cell
h_even, vel_even = projected(even)
v_even = abs(h_even[0, 2])
assert abs(abs(h_even[1, 3]) - v_even) < 1e-4 * v_even
assert np.ptp(np.diag(h_even).real) < 1e-4 * v_even
assert max(abs(h_even[0, 1]), abs(h_even[0, 3]), abs(h_even[1, 2])) < 1e-4*v_even
alpha = np.angle(h_even[0, 2] * vel_even[2, 3]
                 * np.conj(h_even[1, 3] * vel_even[0, 1]))
speed = abs(vel_even[0, 1])
gap_formula = 2 * v_even * abs(np.sin(alpha / 2))
gap, ring = smallest_gap(even, v_even, speed)
gap_other, _ = smallest_gap(even, v_even, speed, angle=1.9)
assert abs(gap - gap_formula) < 0.01 * 2 * v_even
assert abs(gap - gap_other) < 0.01 * 2 * v_even
r1, r2 = P * A, P * OMEGA * A
g = 2*np.pi*np.linalg.inv(np.array([[r1.real, r1.imag], [r2.real, r2.imag]]))
g1, g2 = g[0, 0] + 1j*g[1, 0], g[0, 1] + 1j*g[1, 1]
mesh = np.array([four_bands(even, (i*g1 + j*g2)/9)
                 for i in range(9) for j in range(9)])
assert mesh[:, 1].max() < mesh[:, 2].min()

# --- Full coupling, odd cell
h_odd, vel_odd = projected(odd)
v_odd, speed_odd = abs(h_odd[0, 2]), abs(vel_odd[0, 1])
delta = (h_odd[0, 0] - h_odd[1, 1]).real
level = h_odd[1, 1].real
e_k = four_bands(odd, 0)
pair = int(np.argmin(np.diff(e_k)))
touching = np.diff(e_k)[pair]
assert touching < 1e-4 * v_odd
assert (pair == 1) == (abs(delta) < v_odd)
for x in (0.3, 1.0, 2.0):
    e = four_bands(odd, x * v_odd / speed_odd * np.exp(0.7j))
    assert np.allclose(e - level, odd_formula(x*v_odd, v_odd, delta),
                       rtol=0, atol=0.02*v_odd)
splits = []
for x in (0.05, 0.1):
    e = four_bands(odd, x * v_odd / speed_odd * np.exp(0.7j))
    splits.append(e[pair + 1] - e[pair])
exponent = np.log2(splits[1] / splits[0])
assert abs(exponent - 2) < 0.1
warp = abs(vel_odd[1, 3])

# --- A slide alone turns the even cell into the odd one
slid = build(TURN_EVEN, 1, slide=-TURN_EVEN * TAU)
assert np.allclose(np.linalg.eigvalsh(ham(slid, K)),
                   np.linalg.eigvalsh(ham(odd, K)), rtol=0, atol=1e-9)
n, m = np.meshgrid(np.arange(-9, 10), np.arange(-9, 10))
slide_min = abs(-TURN_EVEN*TAU + A*(n + m*OMEGA)/np.conj(P)).min()

# --- Bias between layers, with bias energy equal to the odd coupling
bias = v_odd
root = np.sqrt(v_odd**2 + bias**2 / 4)
expected = np.sort([bias/2, -bias/2, delta + root, delta - root])
assert np.allclose(four_bands(odd, 0, bias=bias) - level, expected,
                   rtol=0, atol=0.06*v_odd)
gap_bias, _ = smallest_gap(odd, v_odd, speed_odd, bias=bias)

# --- Spacing and cutoff
closer = build(TURN_EVEN, 1, spacing=0.98*SPACING)
h_close, vel_close = projected(closer)
gap_close, _ = smallest_gap(closer, abs(h_close[0, 2]), abs(vel_close[0, 1]))
short = build(TURN_EVEN, 1, cut=1.2)
gap_short, _ = smallest_gap(short, v_even, speed)
assert abs(gap_short - gap) < 1e-2 * gap

K_B = constants.k / constants.e
show("lattice constant", A, "nm")
show("interlayer spacing", SPACING, "nm")
show("hopping decay length", DECAY, "nm")
show("in-plane hopping strength", T_PI, "eV")
show("vertical hopping strength", T_SIGMA, "eV")
show("interlayer hopping cutoff", CUT, "nm")
show("Dirac momentum K", K, "1/nm")
show("single-layer velocity (hbar v)", V_DIRAC, "eV nm")
show("even twist angle", np.degrees(np.angle(TURN_EVEN)), "deg")
show("odd twist angle", np.degrees(np.angle(TURN_ODD)), "deg")
show("atoms per cell", len(even["chi"]))
show("Fourier hopping at K", 1e3*fourier_hop(K), "meV")
show("Fourier hopping at sqrt(7) K", 1e3*t_q, "meV")
show("first-order coupling V, both cells", 1e3*v_bare, "meV")
show("first-order phase of T_BB/T_AA, even", np.degrees(phi), "deg")
show("first-order |alpha|, even", abs(np.degrees(alpha_bare)), "deg")
show("first-order gap, even", 2e3*v_bare*abs(np.sin(alpha_bare/2)), "meV")
show("full coupling V, even", 1e3*v_even, "meV")
show("full |alpha|, even", abs(np.degrees(alpha)), "deg")
show("full velocity (hbar v), even", speed, "eV nm")
show("common energy shift, even", 1e3*h_even[0, 0].real, "meV")
show("splitting at Dirac point, even", 2e3*v_even, "meV")
show("gap from formula, even", 1e3*gap_formula, "meV")
show("gap from 28-site bands, even", 1e3*gap, "meV")
show("gap from 28-site bands, even", gap*constants.e
     / constants.physical_constants["Hartree energy"][0], "hartree")
show("ring radius from 28-site bands", ring, "1/nm")
show("ring radius from formula", v_even*abs(np.cos(alpha/2))/speed, "1/nm")
show("full coupling V, odd", 1e3*v_odd, "meV")
show("full velocity (hbar v), odd", speed_odd, "eV nm")
show("dimer offset Delta, odd", 1e3*delta, "meV")
show("splitting of touching pair at K, odd", 1e3*touching, "meV")
show("touching pair at neutrality (1 yes, 0 no)", int(pair == 1))
show("exponent of splitting along one direction, odd", exponent)
show("warping velocity ratio w/v, odd", warp/speed_odd)
show("warping energy V(w/v)^2/4, odd", 1e9*v_odd*(warp/speed_odd)**2/4, "neV")
show("thermal energy at 300 K", 1e3*K_B*300, "meV")
show("temperature equal to even gap", gap/K_B, "K")
show("shortest slide from even to odd", slide_min, "nm")
show("even gap with spacing reduced 2 percent", 1e3*gap_close, "meV")
show("bias energy between layers, odd", 1e3*bias, "meV")
show("unscreened field for that bias", 10*bias/SPACING, "MV/cm")
show("gap at that bias along one direction, odd", 1e3*gap_bias, "meV")
show("even gap shift, cutoff 1.6 to 1.2 nm", 1e3*(gap_short - gap), "meV")
print("no test failed")
```

It prints:

```
lattice constant: 0.246 nm
interlayer spacing: 0.335 nm
hopping decay length: 0.0453 nm
in-plane hopping strength: 2.7 eV
vertical hopping strength: 0.48 eV
interlayer hopping cutoff: 1.6 nm
Dirac momentum K: 17.028 1/nm
single-layer velocity (hbar v): 0.57521 eV nm
even twist angle: 38.213 deg
odd twist angle: -21.787 deg
atoms per cell: 28
Fourier hopping at K: 110.86 meV
Fourier hopping at sqrt(7) K: 0.061676 meV
first-order coupling V, both cells: 0.18503 meV
first-order phase of T_BB/T_AA, even: -120 deg
first-order |alpha|, even: 158.21 deg
first-order gap, even: 0.36339 meV
full coupling V, even: 2.8555 meV
full |alpha|, even: 31.924 deg
full velocity (hbar v), even: 0.56786 eV nm
common energy shift, even: -0.36552 meV
splitting at Dirac point, even: 5.711 meV
gap from formula, even: 1.5705 meV
gap from 28-site bands, even: 1.5709 meV
gap from 28-site bands, even: 5.7729e-05 hartree
ring radius from 28-site bands: 0.0048347 1/nm
ring radius from formula: 0.0048346 1/nm
full coupling V, odd: 3.1304 meV
full velocity (hbar v), odd: 0.56786 eV nm
dimer offset Delta, odd: -0.0027167 meV
splitting of touching pair at K, odd: 1.044e-12 meV
touching pair at neutrality (1 yes, 0 no): 1
exponent of splitting along one direction, odd: 1.9757
warping velocity ratio w/v, odd: 0.0020133
warping energy V(w/v)^2/4, odd: 3.1723 neV
thermal energy at 300 K: 25.852 meV
temperature equal to even gap: 18.229 K
shortest slide from even to odd: 0.053682 nm
even gap with spacing reduced 2 percent: 2.6321 meV
bias energy between layers, odd: 3.1304 meV
unscreened field for that bias: 0.093444 MV/cm
gap at that bias along one direction, odd: 2.1964 meV
even gap shift, cutoff 1.6 to 1.2 nm: -5.6866e-10 meV
no test failed
```
